# Why a real RHF minimum can violate aufbau: the Hubbard dimer

## Question

I am minimizing the restricted Hartree-Fock (RHF) energy of a two-site Hubbard model with two electrons, hopping $-t$ and on-site repulsion $U$. With $t=0.10$ Ry and $U=0.30$ Ry, a gradient minimization over real orbitals sometimes stops at the doubly occupied antibonding orbital. The curvature there is positive, yet the occupied level lies above the empty one.

I know a theorem which says that at an unrestricted Hartree-Fock (UHF) minimum with repulsive interactions no empty level lies below an occupied one. Why does it not apply here? And why does ordinary SCF iteration never give me this solution?

## Answer

Your point is a genuine local minimum, but only among closed-shell determinants built from a real orbital. The theorem remains true for levels of the same spin; at fixed numbers of up and down electrons, an empty level of one spin may still lie below an occupied level of the other. Its proof rotates the orbital of one spin and leaves the other spin alone, and RHF forbids that variation.

### The minimum

Put both electrons in $\phi=(\cos\theta,\sin\theta)$, with $t,U>0$, and write $s=\sin2\theta$. Each electron has hopping energy $-2t\cos\theta\sin\theta=-ts$. The repulsion is
$$U(\cos^4\theta+\sin^4\theta)=U(1-2\cos^2\theta\sin^2\theta)=U\left(1-\tfrac12s^2\right).$$
Hence
$$E=-2ts+U\left(1-\tfrac12s^2\right),\qquad \frac{dE}{d\theta}=-2(2t+Us)\cos2\theta .$$

The derivative vanishes at $s=1$ (bonding), at $s=-1$ (antibonding) and, if $U>2t$, at $s=-2t/U$. Where $\cos2\theta=0$, only the derivative of that factor survives:
$$E''=4s(2t+Us),\qquad E''(s=-1)=4(U-2t).$$
At $s=-2t/U$ the other factor vanishes instead, so $E''=-4U\cos^2 2\theta<0$. These partly localized points are maxima.

To settle the threshold, set $s=-1+\delta$ with $\delta\ge0$. Then
$$E-E_{\rm anti}=-2t\delta-\tfrac U2(-2\delta+\delta^2)=(U-2t)\delta-\tfrac U2\delta^2 .$$
At $U=2t$ this is negative for every $\delta>0$, so the minimum requires strictly $U>2t$.

For your parameters:

- $E_{\rm anti}=2t+U/2=0.350$ Ry (4.762 eV).
- $E_{\rm bond}=-2t+U/2=-0.050$ Ry.
- $E_{\rm max}=U+2t^2/U=0.3667$ Ry.

The barrier out of the antibonding well is $(U-2t)^2/(2U)=0.01/0.6=0.0167$ Ry (0.227 eV). The well is never the global minimum, since the bonding energy is lower by $4t$.

Now the levels. Each electron feels $U$ times the opposite-spin occupation, which is $1/2$ on both sites. The Fock matrix is therefore the hopping matrix plus the constant $U/2$. The occupied level is $t+U/2=0.25$ Ry and the empty one is $-t+U/2=0.05$ Ry. With $\Delta=\varepsilon_a-\varepsilon_i$, empty minus occupied, $\Delta=-2t=-0.20$ Ry.

### What the gap theorem varies

Take a general repulsion $v_{xy}=v_{yx}\ge0$ between charges at $x$ and $y$; for continuous space, read sums as integrals. Let $i$ be occupied and $a$ empty, both real, at a stationary determinant. Define
$$J=\sum_{xy}v_{xy}i_x^2a_y^2,\qquad K=\sum_{xy}v_{xy}i_xa_xi_ya_y .$$

Rotate $i$ into $\phi=\cos\theta\,i+\sin\theta\,a$ for **one spin only**. The density matrix of that spin changes by
$$D=\phi\phi^T-ii^T=\sin^2\theta\,(aa^T-ii^T)+\sin\theta\cos\theta\,(ia^T+ai^T).$$
The Hartree-Fock energy is quadratic in the density matrix and its first derivative is the Fock matrix $F$, so
$$\delta E=\mathrm{tr}(FD)+\tfrac12W[D,D],\qquad W[A,B]=\sum_{xy}v_{xy}(A_{xx}B_{yy}-A_{xy}B_{xy})$$
for real symmetric $A$ and $B$.

Stationarity gives $F_{ia}=0$, hence $\mathrm{tr}(FD)=\sin^2\theta\,\Delta$. For the second term, an orbital does not interact with itself: $W[ff^T,ff^T]=0$, because Coulomb and exchange cancel. Only the cross term remains:
$$\tfrac12W[D,D]=-W[\phi\phi^T,ii^T]=-\tfrac12\sum_{xy}v_{xy}(\phi_xi_y-\phi_yi_x)^2 .$$
In the bracket the $i$ part of $\phi$ cancels, leaving $\sin\theta\,(a_xi_y-a_yi_x)$. Expanding the square then gives
$$\delta E=\sin^2\theta\,[\Delta-(J-K)],\qquad J-K=\tfrac12\sum_{xy}v_{xy}(i_xa_y-i_ya_x)^2\ge0 .$$

This holds for any angle. At a UHF local minimum $\delta E$ cannot be negative for small $\theta$, so $\Delta\ge J-K\ge0$ for levels of the same spin. If the repulsion is positive between all distinct points, $J-K>0$ and the gap is strictly positive. For purely on-site repulsion the bracket vanishes at $x=y$, so $J=K$ and this argument gives only $\Delta\ge0$.

### What RHF varies instead

In RHF both spins undergo the same change $D$. The one-spin result counts twice, and the two changes also interact with each other:
$$\delta E=2\sin^2\theta\,(\Delta-J+K)+\sum_{xy}v_{xy}D_{xx}D_{yy}.$$
For small $\theta$, $D_{xx}=2\theta\,i_xa_x+O(\theta^2)$, so the last sum is $4\theta^2K$ to leading order. Therefore
$$\delta E=2\theta^2(\Delta+3K-J)+O(\theta^3),\qquad E''=4(\Delta+3K-J).$$

A real-RHF minimum thus needs only $\Delta\ge J-3K$, and the right side may be negative. With several orbital pairs this is necessary but not sufficient, because the pairs couple. The dimer has a single pair.

There $i_x^2=a_x^2=1/2$ and $i_xa_x=\pm1/2$, with opposite signs on the two sites, so $J=K=U/2$. The curvature is $4(-2t+U)=0.40$ Ry/rad², as found directly.

The physical reason is that mixing bonding character into the antibonding orbital shifts charge to one site. If both electrons must shift to the same site, their repulsion rises, and for $U>2t$ this outweighs the gain in hopping energy.

### Releasing the constraint

Give the two spins separate angles $-\pi/4+x$ and $-\pi/4+y$. The hopping energies become $t\cos2x$ and $t\cos2y$, and the site polarizations $\cos2\theta$ become $\sin2x$ and $\sin2y$. Since the repulsion is $U/2$ times one plus the product of the polarizations,
$$E=t(\cos2x+\cos2y)+\tfrac U2(1+\sin2x\sin2y)$$
$$\phantom{E}\approx 2t+\tfrac U2-2t(x^2+y^2)+2Uxy .$$

The Hessian has diagonal elements $-4t=-0.40$ and off-diagonal elements $2U=0.60$ Ry/rad². Its eigenvalues are $2U-4t=0.20$ for $x=y$ and $-2U-4t=-1.00$ for $x=-y$. (The RHF curvature is twice 0.20 because $x=y=\theta$ is a step of length $\sqrt2\,\theta$.) Real RHF sees only the upward direction. The gap theorem tests the diagonal element, which is negative.

Along $y=-x$, with $c=\cos2x$, the energy is $2tc+Uc^2/2$. It is lowest at $c=-2t/U$, where $E=-2t^2/U=-0.0667$ Ry. A UHF descent started with a slight spin imbalance ends at this energy. The same-spin gap there is $+0.30$ Ry, in accord with the theorem.

The word "real" matters too. Let both spins rotate into $\cos\theta\,i+\mathrm i\sin\theta\,a$, where upright $\mathrm i$ is the imaginary unit. The site densities now change only at order $\theta^2$, so the interaction between the two spin changes is of order $\theta^4$. The one-spin result is unchanged, because the square in it becomes a squared modulus. Hence
$$E''_{\rm imag}=4(\Delta+K-J).$$
So a real stationary point that is also a minimum against complex closed-shell rotations must satisfy $\Delta\ge J-K\ge0$.

In the dimer this curvature is $-8t=-0.80$ Ry/rad². The path is explicit: the orbital $(1,-e^{\mathrm i\chi})/\sqrt2$ keeps both sites equally occupied and has $E=2t\cos\chi+U/2$. It runs downhill from antibonding at $\chi=0$ to bonding at $\chi=\pi$, with no barrier.

The one-spin formula and both closed-shell curvatures were also tested for six orbital pairs in a five-site, four-electron model with random repulsion; see the numerical output.

### Why SCF iteration misses it

Let $p=\cos2\theta$ be the polarization of the input density. The diagonal Fock elements are $U(1\pm p)/2$, so a trial orbital with angle $\theta'$ has Fock expectation value
$$\tfrac U2+\tfrac{Up}2\cos2\theta'-t\sin2\theta' .$$
With $R=\sqrt{t^2+U^2p^2/4}$, the lower and upper eigenvectors have
$$(p',s')_{\rm low}=\frac{(-Up/2,\;t)}R,\qquad (p',s')_{\rm up}=\frac{(Up/2,\;-t)}R .$$

**Aufbau** occupies the lower one. Every new orbital has $s'>0$, so the antibonding orbital with $s=-1$ cannot appear. This holds as long as the unmodified Fock matrix, or a mixture of such matrices with weights summing to one, is diagonalized. A level shift $\lambda$ added to the empty orbital changes the outcome. Near the antibonding point a small angle $\theta$ gives $F_{ia}=(U-2t)\theta$ and the shifted gap is $\lambda-2t$, so the multiplier is $1-(U-2t)/(\lambda-2t)$, and the iteration converges to the antibonding minimum for $\lambda>t+U/2=0.25$ Ry. What follows is for $\lambda=0$. Near $p=0$ the map multiplies $p$ by $-U/(2t)=-1.5$, so even the bonding solution repels the plain iteration. A run started with $p\ne0$ settles into an alternation with $|p|$ unchanged, which requires $R=U/2$ and hence
$$p=\pm\sqrt{1-4t^2/U^2}=\pm0.745,\qquad s=2t/U=2/3 .$$
With either orbital doubly occupied, the total energy is $-2ts+U(1-\tfrac12s^2)=-0.1333+0.2333=0.100$ Ry.

Mixing a fraction $m$ of the new density into the old changes the multiplier to $1-m[1+U/(2t)]$. Its modulus is below one for $0<m<4t/(2t+U)=0.80$. With $m=0.5$ the run converges to the bonding energy, $-0.050$ Ry.

**Maximum overlap** occupies the new orbital most like the previous one. Started near the antibonding orbital, it follows the upper eigenvector, whose $p'$ keeps the sign of $p$ and whose $s'$ stays negative. The multiplier is now $+U/(2t)=1.5$, so $p$ grows without alternating. The run converges at $R=U/2$, $s=-2t/U$, with energy $0.3667$ Ry: the localized **maximum**. Damping gives the multiplier $1+m[U/(2t)-1]$, still above one for every $m>0$. A run with $m=0.2$ ends at the same maximum. This instability belongs to the plain and damped iterations. A start with exactly $p=0$ stays at the antibonding orbital, and maximum overlap combined with DIIS extrapolation, which seeks a zero of the gradient, can converge to it.

For $U<2t$ the roles reverse. At $U=0.10$ Ry the maximum-overlap multiplier is $0.5$ and the run converges to the doubly occupied antibonding orbital, with total energy $2t+U/2=0.250$ Ry. There the curvature is $4(0.10-0.20)=-0.40$ Ry/rad², so that point is now a maximum. In this model, convergence of the iteration says that the orbital is stationary, not that it is a minimum.

Your gradient minimization follows the energy itself. In real RHF the wells are separated by the maxima at $s=-2t/U=-2/3$. A descent from $s=-0.90$ ends at the antibonding minimum, and one from $s=-0.50$ at the bonding minimum. With a repulsion $v_{xy}\ge0$, a real closed-shell solution that has an empty level below an occupied one is never a minimum once one-spin or complex rotations of that pair are allowed. Since $\Delta<0$ and $J\ge K$, the one-spin curvature $2(\Delta-J+K)$ and the imaginary closed-shell curvature $4(\Delta+K-J)$ are both negative. The negative gap alone therefore tells you that a downhill direction exists.

## Numbers as computed

```
Hopping t: 0.10000 Ry
Repulsion U: 0.30000 Ry
Threshold 2t: 0.20000 Ry
Bonding energy: -0.05000 Ry
Antibonding energy: 0.35000 Ry
Antibonding energy: 4.7620 eV
Localized maximum energy: 0.36667 Ry
s at localized maximum (scan): -0.6672
Barrier from antibonding well: 0.01667 Ry
Barrier from antibonding well: 0.2268 eV
Real-RHF minima at this U: 2
Occupied level, antibonding point: 0.25000 Ry
Empty level, antibonding point: 0.05000 Ry
Gap, antibonding point: -0.20000 Ry
Gap, antibonding point: -2.7211 eV
Real closed-shell curvature: 0.4000 Ry/rad^2
Imaginary closed-shell curvature: -0.8000 Ry/rad^2
One-spin curvature: -0.4000 Ry/rad^2
Opposite-spin coupling: 0.6000 Ry/rad^2
Spin Hessian, lower eigenvalue: -1.0000 Ry/rad^2
Spin Hessian, upper eigenvalue: 0.2000 Ry/rad^2
Orbital pairs tested in five-site model: 6
Real descent: first start s: -0.90
Real descent: first final energy: 0.35000 Ry
Real descent: second start s: -0.50
Real descent: second final energy: -0.05000 Ry
Complex descent: final energy: -0.05000 Ry
UHF descent: final energy: -0.06667 Ry
UHF minimum: same-spin gap: 0.30000 Ry
Aufbau SCF: last p: 0.74536
Aufbau SCF: previous p: -0.74536
Aufbau SCF: energy in oscillation: 0.10000 Ry
Aufbau mixing limit: 0.800
Aufbau SCF, mixing 0.5: energy: -0.05000 Ry
Overlap SCF: initial growth factor: 1.500
Overlap SCF: final energy: 0.36667 Ry
Overlap SCF: final |p|: 0.74536
Overlap SCF, mixing 0.2: energy: 0.36667 Ry
Weak repulsion U: 0.10000 Ry
Real-RHF minima at weak U: 1
Weak U: antibonding curvature: -0.4000 Ry/rad^2
Weak U: overlap SCF final energy: 0.25000 Ry
```
